# Which empty levels of a molecule in a box are molecular?: verification in Python

```python
"""
Result under test: for a short-range potential in a periodic cubic cell,
bound levels converge exponentially with the side L, while non-resonant
levels above vacuum are scattering waves that fall to the vacuum level.
At low energy k*cot(delta0) = S(eta)/(pi*L), eta = 2*E*(L/(2*pi))**2,
S(eta) = lim [sum_{|n|<Lam} 1/(n^2-eta) - 4*pi*Lam].
Cubic symmetry adds M^2*tan(delta4) to cot(delta0) in first order, where
M couples the s wave to the l=4 wave and delta4 is the l=4 phase shift.
Thus E ~ L^-2, except E ~ L^-3 for the wave growing out of q = 0.
Atomic units: E in hartree, lengths in bohr; delta0 is the s-wave phase
shift and a the scattering length (u proportional to r-a outside the well).
Cell levels come from plane-wave diagonalization in the fully symmetric
sector at Gamma; free-space data come from radial integration.
"""
import math
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.integrate import trapezoid
from scipy.special import spherical_jn, spherical_yn
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
PI = math.pi
V0, B = 1.0, 4.0
V_SHALLOW = 0.05
BARRIER_A, BARRIER_C = 0.12, 4.5
ECUT = 3.0
R_IN = 6.0
R_RES = 5.0


def gaussian_ft(depth):
    return lambda g: -depth * PI**1.5 * B**3 * np.exp(-(g * B)**2 / 4)


def barrier_ft(g):
    beta = 1 / BARRIER_C**2
    return (BARRIER_A * (PI / beta)**1.5 * np.exp(-g**2 / (4 * beta))
            * (1.5 / beta - g**2 / (4 * beta**2)))


def ball_ft(g, radius):
    out = np.full(g.shape, 4 * PI * radius**3 / 3)
    x = g[1:] * radius
    out[1:] = 4 * PI * (np.sin(x) - x * np.cos(x)) / g[1:]**3
    return out


def wave_vectors(L, ecut):
    limit = 2 * ecut * (L / (2 * PI))**2
    m = int(math.sqrt(limit)) + 1
    axis = np.arange(-m, m + 1)
    n = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    n = n.reshape(-1, 3)
    return n[(n**2).sum(1) <= limit]


def cell_levels(L, ecut, potential_ft, radius):
    """Energies and probabilities inside a sphere, symmetric sector."""
    n = wave_vectors(L, ecut)
    n2 = (n**2).sum(1)
    s = np.sort(np.abs(n), axis=1)
    code = s[:, 0] * 10000 + s[:, 1] * 100 + s[:, 2]
    keys, star, size = np.unique(code, return_inverse=True,
                                 return_counts=True)
    star = star.ravel()
    reps = np.stack([keys // 10000, (keys // 100) % 100, keys % 100], 1)
    g = 2 * PI / L * np.sqrt(np.arange(4 * n2.max() + 2))
    pot = potential_ft(g) / L**3
    ball = ball_ft(g, radius) / L**3
    count = len(keys)
    ham = np.zeros((count, count))
    inside = np.zeros((count, count))
    for i, p in enumerate(reps):
        d2 = n2 + int(p @ p) - 2 * (n @ p)
        factor = np.sqrt(size[i] / size)
        ham[i] = np.bincount(star, pot[d2], minlength=count) * factor
        inside[i] = np.bincount(star, ball[d2], minlength=count) * factor
    ham[np.diag_indices(count)] += (2*PI/L)**2 * (reps**2).sum(1) / 2
    ham = (ham + ham.T) / 2
    last = min(count, 200) - 1
    energy, c = eigh(ham, subset_by_index=[0, last])
    prob = np.einsum("ij,ij->j", c, inside @ c)
    return energy, prob


def radial(potential, energies, rmax=20.0, h=0.01):
    """Regular radial wave u(r) by Numerov, all energies at once."""
    energies = np.atleast_1d(np.asarray(energies, float))
    r = h * np.arange(int(round(rmax / h)) + 1)
    v = potential(r)
    u = np.zeros((len(r), len(energies)))
    u[1] = h
    w_old = 1 + h*h * 2 * (energies - v[0]) / 12
    w = 1 + h*h * 2 * (energies - v[1]) / 12
    for i in range(1, len(r) - 1):
        w_new = 1 + h*h * 2 * (energies - v[i + 1]) / 12
        u[i + 1] = ((12 - 10*w) * u[i] - w_old * u[i - 1]) / w_new
        w_old, w = w, w_new
    return r, u


def well(depth):
    return lambda r: -depth * np.exp(-(r / B)**2)


def well_l4(r):
    """Main well plus centrifugal term; the value at r=0 is never used."""
    safe = np.where(r > 0, r, 1.0)
    return well(V0)(r) + np.where(r > 0, 10 / safe**2, 0.0)


def phase_shift(potential, energies):
    energies = np.atleast_1d(energies)
    r, u = radial(potential, energies)
    k = np.sqrt(2 * energies)
    r1, r2, u1, u2 = r[-101], r[-1], u[-101], u[-1]
    top = u2 * np.sin(k*r1) - u1 * np.sin(k*r2)
    bottom = u1 * np.cos(k*r2) - u2 * np.cos(k*r1)
    return np.arctan2(top, bottom)


def tan_delta4(energy):
    r, u = radial(well_l4, energy)
    k = math.sqrt(2 * energy)
    r1, r2, u1, u2 = r[-101], r[-1], u[-101, 0], u[-1, 0]
    j1, j2 = r1 * spherical_jn(4, k*r1), r2 * spherical_jn(4, k*r2)
    y1, y2 = r1 * spherical_yn(4, k*r1), r2 * spherical_yn(4, k*r2)
    return (u2 * j1 - u1 * j2) / (u2 * y1 - u1 * y2)


def zero_energy_wave(potential):
    r, u = radial(potential, 0.0)
    u = u[:, 0]
    slope = (u[-1] - u[-101]) / (r[-1] - r[-101])
    return r, u / slope, r[-1] - u[-1] / slope


axis = np.arange(-14, 15)
X, Y, Z = [q.ravel() for q in np.meshgrid(axis, axis, axis)]
LATTICE = X**2 + Y**2 + Z**2
CUBIC = X**4 + Y**4 + Z**4 - 0.6 * LATTICE**2
N2, MULT = np.unique(LATTICE, return_counts=True)


def lattice_sum(eta, tau=0.2):
    """S(eta) by Gaussian splitting; omitted terms are of order e^-40."""
    d = N2 - eta
    series = sum(eta**j * tau**(j - 0.5) / (math.factorial(j) * (j - 0.5))
                 for j in range(1, 41))
    return (np.sum(MULT * np.exp(-tau * d) / d)
            + PI**1.5 * (series - 2 / math.sqrt(tau)))


def coupling_s_l4(eta, tau=0.2):
    """Dimensionless lattice coupling M of the s and l=4 waves."""
    d = LATTICE - eta
    total = np.sum(CUBIC * np.exp(-tau * d) / d)
    kL = 2 * PI * math.sqrt(eta)
    return 5 * math.sqrt(21) / (4 * PI * kL * eta**2) * total


assert abs(lattice_sum(0.7, 0.2) - lattice_sum(0.7, 0.3)) < 1e-8
assert abs(coupling_s_l4(0.7, 0.2) - coupling_s_l4(0.7, 0.25)) < 1e-8

# Free-space reference for the main well.
scan = np.linspace(-0.99, -0.002, 400)
end = radial(well(V0), scan, 30.0)[1][-1]
bound = [brentq(lambda e: radial(well(V0), e, 30.0)[1][-1, 0],
                scan[i], scan[i + 1], xtol=1e-11)
         for i in range(len(scan) - 1) if end[i] * end[i + 1] < 0]
assert len(bound) == 2
a = zero_energy_wave(well(V0))[2]

# Plane-wave levels in cells of increasing size.
sides = [24, 30, 36, 48, 60]
E, P = {}, {}
for L in sides:
    E[L], P[L] = cell_levels(L, ECUT, gaussian_ft(V0), R_IN)
eta = {L: 2 * E[L] * (L / (2*PI))**2 for L in sides}

assert np.max(np.abs(E[60][:2] - bound)) < 5e-5
kappa = math.sqrt(-2 * bound[1])
err24, err30 = abs(E[24][1] - E[60][1]), abs(E[30][1] - E[60][1])
decay = math.log(err24 * 24 / (err30 * 30)) / 6
# Most of the gap between decay and kappa comes from the finite cutoff.
assert abs(decay / kappa - 1) < 0.15


def phase_gap(cot_value, delta):
    return abs((math.atan2(1, cot_value) - delta + PI/2) % PI - PI/2)


# Levels 3-6, where positive, must return the free-space phase shift.
# Some higher symmetric levels have no s-wave part and carry no delta0.
matches = []
for L in (36, 48, 60):
    for j in range(2, 6):
        if E[L][j] > 0:
            k = math.sqrt(2 * E[L][j])
            delta = phase_shift(well(V0), E[L][j])[0]
            t4 = tan_delta4(E[L][j])
            cot_s = lattice_sum(eta[L][j]) / (PI * k * L)
            cot_full = cot_s + coupling_s_l4(eta[L][j])**2 * t4
            matches.append((phase_gap(cot_s, delta),
                            phase_gap(cot_full, delta),
                            L, j + 1, math.atan(t4)))
worst = max(matches)
worst_full = max(m[1] for m in matches)
assert worst_full < 0.01
assert worst[1] < 0.5 * worst[0]
assert abs(eta[60][3] - 1) < abs(eta[36][3] - 1)


def mismatch(x, L):
    energy = x * (2*PI/L)**2 / 2
    delta = phase_shift(well(V0), energy)[0]
    return lattice_sum(x)/(PI*L) - math.sqrt(2*energy)/math.tan(delta)


bracket = (1.001, 1.9) if a > 0 else (0.1, 0.999)
far = {L: brentq(mismatch, *bracket, args=(L,)) for L in (400, 500)}
far_slope = math.log(far[500] / far[400]) / math.log(500 / 400) - 2
assert abs(far_slope + 2) < 0.05
lead500 = 6 * a / (PI * 500)
assert abs((far[500] - 1) / lead500 - 1) < 0.10
near_slope = math.log(E[60][3] / E[48][3]) / math.log(60 / 48)

# Inner probability of the wave growing out of q = 0.
r, u = radial(well(V0), E[60][2])
k = np.emath.sqrt(2 * E[60][2])
x = eta[60][2]
outer = np.real(np.cos(k * r[-1])
                + lattice_sum(x) / (PI * 60) * np.sin(k * r[-1]) / k)
u = u[:, 0] * outer / u[-1, 0]
mask = r <= R_IN + 1e-9
w_inner = 4 * PI * trapezoid(u[mask]**2, r[mask])
step = 1e-3 * abs(x)
dS = (lattice_sum(x + step) - lattice_sum(x - step)) / (2 * step)
p_formula = w_inner * PI**2 / (60 * dS)
# The norm uses the outer wave everywhere, an error of order 1/volume.
assert abs(P[60][2] / p_formula - 1) < 0.05
assert abs(P[60][1] - P[48][1]) < 1e-3

# Vacuum level when the cell-average potential is set to zero.
vacuum = {}
for L in (24, 48):
    n = wave_vectors(L, ECUT)
    n = n[(n**2).sum(1) > 0]
    g = 2*PI/L * np.sqrt((n**2).sum(1))
    sign = 1 - 2 * (n.sum(1) % 2)
    vacuum[L] = np.sum(sign * gaussian_ft(V0)(g)) / L**3
    mean_shift = V0 * PI**1.5 * B**3 / L**3
    assert abs(vacuum[L] - mean_shift) < 1e-7

# A negative cell level without any free-space bound state.
rs, us, a_s = zero_energy_wave(well(V_SHALLOW))
assert np.all(us[1:] > 0) and a_s < 0
shallow = {L: cell_levels(L, 1.0, gaussian_ft(V_SHALLOW), R_IN)[0][0]
           for L in (30, 60)}
x = 2 * shallow[60] * (60 / (2*PI))**2
a_cell = -PI * 60 / lattice_sum(x)
assert shallow[30] < 0 and shallow[60] < 0
assert abs(a_cell / a_s - 1) < 0.05

# A shape resonance: free-space response, then cell levels.
grid = np.linspace(0.3, 0.85, 1101)
rb, ub = radial(lambda q: BARRIER_A * q**2 * np.exp(-(q/BARRIER_C)**2),
                grid)
theta = np.sqrt(2 * grid) * (rb[-1] - rb[-101])
amp2 = (ub[-1]**2 + ub[-101]**2
        - 2 * ub[-1] * ub[-101] * np.cos(theta)) / np.sin(theta)**2
response = np.sum(ub[rb <= R_RES]**2, axis=0) / amp2
e_res = grid[np.argmax(response)]
res = {}
for L in (32, 44):
    energy, prob = cell_levels(L, ECUT, barrier_ft, R_RES)
    j = int(np.argmax(prob))
    res[L] = (j + 1, energy[j], prob[j])
    assert abs(energy[j] - e_res) < 0.01 and prob[j] > 0.3
assert res[32][0] != res[44][0]

print(f"Well depth V0 = {V0:.2f} hartree; range b = {B:.1f} bohr")
print(f"Plane-wave cutoff = {ECUT:.1f} hartree")
print(f"Free bound level 1 = {bound[0]:.5f} hartree")
print(f"Free bound level 2 = {bound[1]:.5f} hartree"
      f" = {bound[1]*EV:.3f} eV")
print(f"Scattering length a = {a:.4f} bohr")
print("Symmetric cell levels 1-5 relative to vacuum, hartree:")
for L in sides:
    print(f"L = {L} bohr: " + " ".join(f"{e:.5f}" for e in E[L][:5]))
print("Scaled energies eta of levels 3-6, dimensionless:")
for L in sides:
    print(f"L = {L} bohr: " + " ".join(f"{q:.4f}" for q in eta[L][2:6]))
print(f"Level 4: L=24 bohr {E[24][3]*EV:.3f} eV;"
      f" L=60 bohr {E[60][3]*EV:.3f} eV")
print(f"Level 2 error, L=24 bohr = {err24:.3e} hartree (ref. L=60)")
print(f"Level 2 error, L=30 bohr = {err30:.3e} hartree (ref. L=60)")
print(f"Decay constant from cells = {decay:.4f} bohr^-1")
print(f"Decay constant kappa, free = {kappa:.4f} bohr^-1")
print(f"Worst s-wave phase mismatch = {worst[0]:.2e} rad"
      f" (L={worst[2]} bohr, level {worst[3]})")
print(f"Same level with l=4 included = {worst[1]:.2e} rad")
print(f"Its l=4 phase shift = {worst[4]:.2e} rad")
print(f"Worst mismatch with l=4, all levels = {worst_full:.2e} rad")
print("Worst s-wave mismatch at L=60 bohr ="
      f" {max(m[0] for m in matches if m[2] == 60):.2e} rad")
print(f"Level 4 exponent, L=48-60 bohr = {near_slope:.3f}")
print(f"Level 4 exponent, L=400-500 bohr = {far_slope:.4f}")
print(f"Level 4 eta-1 at L=500 bohr = {far[500]-1:.5f}")
print(f"Leading 6a/(pi L) at L=500 bohr = {lead500:.5f}")
print(f"Inner sphere radius = {R_IN:.1f} bohr")
for L in (24, 48, 60):
    print(f"Inner probability, L={L} bohr: level 2 {P[L][1]:.5f};"
          f" level 3 {P[L][2]:.5f}")
print(f"Level 3 probability formula, L=60 bohr = {p_formula:.5f}")
for L in (24, 48):
    print(f"Vacuum above cell average, L={L} bohr ="
          f" {vacuum[L]:.5f} hartree")
print(f"Shallow well depth = {V_SHALLOW:.3f} hartree")
print(f"Shallow-well a: free {a_s:.4f}, from cell {a_cell:.4f} bohr")
for L in (30, 60):
    print(f"Shallow-well lowest level, L={L} bohr ="
          f" {shallow[L]:.4e} hartree")
print(f"Barrier A = {BARRIER_A:.2f} hartree/bohr^2;"
      f" c = {BARRIER_C:.1f} bohr")
print(f"Free resonance energy = {e_res:.4f} hartree")
print(f"Resonance sphere radius = {R_RES:.1f} bohr")
for L in (32, 44):
    print(f"Resonance, L={L} bohr: level {res[L][0]},"
          f" {res[L][1]:.4f} hartree, inner probability {res[L][2]:.3f}")
print("PASS")
```

Printed output:

```
Well depth V0 = 1.00 hartree; range b = 4.0 bohr
Plane-wave cutoff = 3.0 hartree
Free bound level 1 = -0.53071 hartree
Free bound level 2 = -0.09686 hartree = -2.636 eV
Scattering length a = 5.5191 bohr
Symmetric cell levels 1-5 relative to vacuum, hartree:
L = 24 bohr: -0.53071 -0.09698 0.00544 0.04908 0.09368
L = 30 bohr: -0.53071 -0.09685 0.00235 0.02963 0.05818
L = 36 bohr: -0.53071 -0.09685 0.00122 0.01972 0.03925
L = 48 bohr: -0.53071 -0.09685 0.00045 0.01047 0.02106
L = 60 bohr: -0.53071 -0.09685 0.00021 0.00646 0.01301
Scaled energies eta of levels 3-6, dimensionless:
L = 24 bohr: 0.1588 1.4320 2.7337 3.6761
L = 30 bohr: 0.1072 1.3512 2.6525 3.6445
L = 36 bohr: 0.0799 1.2947 2.5770 3.5490
L = 48 bohr: 0.0524 1.2224 2.4578 3.3928
L = 60 bohr: 0.0388 1.1782 2.3732 3.2980
Level 4: L=24 bohr 1.335 eV; L=60 bohr 0.176 eV
Level 2 error, L=24 bohr = 1.301e-04 hartree (ref. L=60)
Level 2 error, L=30 bohr = 6.899e-06 hartree (ref. L=60)
Decay constant from cells = 0.4524 bohr^-1
Decay constant kappa, free = 0.4401 bohr^-1
Worst s-wave phase mismatch = 1.29e-02 rad (L=36 bohr, level 6)
Same level with l=4 included = 1.66e-04 rad
Its l=4 phase shift = 5.86e-03 rad
Worst mismatch with l=4, all levels = 1.68e-04 rad
Worst s-wave mismatch at L=60 bohr = 1.04e-04 rad
Level 4 exponent, L=48-60 bohr = -2.165
Level 4 exponent, L=400-500 bohr = -2.0233
Level 4 eta-1 at L=500 bohr = 0.02116
Leading 6a/(pi L) at L=500 bohr = 0.02108
Inner sphere radius = 6.0 bohr
Inner probability, L=24 bohr: level 2 0.79320; level 3 0.03478
Inner probability, L=48 bohr: level 2 0.79639; level 3 0.00216
Inner probability, L=60 bohr: level 2 0.79639; level 3 0.00096
Level 3 probability formula, L=60 bohr = 0.00095
Vacuum above cell average, L=24 bohr = 0.02578 hartree
Vacuum above cell average, L=48 bohr = 0.00322 hartree
Shallow well depth = 0.050 hartree
Shallow-well a: free -6.7918, from cell -6.8481 bohr
Shallow-well lowest level, L=30 bohr = -9.6348e-04 hartree
Shallow-well lowest level, L=60 bohr = -1.4867e-04 hartree
Barrier A = 0.12 hartree/bohr^2; c = 4.5 bohr
Free resonance energy = 0.6260 hartree
Resonance sphere radius = 5.0 bohr
Resonance, L=32 bohr: level 32, 0.6273 hartree, inner probability 0.895
Resonance, L=44 bohr: level 73, 0.6253 hartree, inner probability 0.478
PASS
```
